# Matrix elements between nonorthogonal Slater determinants by singular value pairing, part 3

The problem is to evaluate matrix elements between determinants of nonorthogonal spin orbitals, in Hartree atomic units. The determinant is

$$|A\rangle=|a_1\cdots a_N|=\frac{1}{\sqrt{N!}}\sum_{P}\operatorname{sgn}P\;a_{P1}(x_1)\,a_{P2}(x_2)\cdots a_{PN}(x_N),\tag{1}$$

with $|B\rangle$ built likewise from $b_i$, $S_{ij}=\langle a_i|b_j\rangle$ and $\hat H=E_{\rm nuc}+\hat h+\hat g$, where $\hat h$ and $\hat g$ are the one- and two-electron parts.

Lemma 2: if $a'_i=\sum_ja_jX_{ji}$, then $|a'_1\cdots a'_N|=\det X\;|a_1\cdots a_N|$.

The singular value decomposition $S=U\operatorname{diag}(s_1,\dots,s_N)V^\dagger$ gives

$$\tilde a_i=\sum_j a_jU_{ji},\qquad \tilde b_i=\sum_j b_jV_{ji},\qquad \eta=\det U\,(\det V)^*.\tag{3}$$

With $\tilde h_{ii}=\langle\tilde a_i|h|\tilde b_i\rangle$, the division-free formulas are

$$\langle A|B\rangle=\eta\prod_k s_k,\tag{4}$$

$$\langle A|\hat h|B\rangle=\eta\sum_i\tilde h_{ii}\prod_{k\ne i}s_k,\tag{5}$$

$$\langle A|\hat g|B\rangle=\eta\sum_{i<j}\langle\tilde a_i\tilde a_j\|\tilde b_i\tilde b_j\rangle\prod_{k\ne i,j}s_k.\tag{6}$$

If $m=N-\operatorname{rank}S$ of the $s_i$ are zero, with indices $z_1,\dots,z_m$, the case formulas are

$$\tilde S=\eta\prod_{s_i>0}s_i,\qquad W=\sum_{s_i>0}\frac{|\tilde b_i\rangle\langle\tilde a_i|}{s_i},\qquad P_n=|\tilde b_{z_n}\rangle\langle\tilde a_{z_n}|.\tag{7}$$

| $m$ | $\langle A\vert B\rangle$ | $\langle A\vert\hat h\vert B\rangle$ | $\langle A\vert\hat g\vert B\rangle$ |
|---|---|---|---|
| 0 | $\tilde S$ | $\tilde S\operatorname{tr}hW$ | $\tfrac12\tilde S\,G(W,W)$ |
| 1 | 0 | $\tilde S\operatorname{tr}hP_1$ | $\tilde S\,G(P_1,W)$ |
| 2 | 0 | 0 | $\tilde S\,G(P_1,P_2)$ |
| $\ge3$ | 0 | 0 | 0 |

Here $\operatorname{tr}(h|b\rangle\langle a|)=\langle a|h|b\rangle$ and $G(|b\rangle\langle a|,|b'\rangle\langle a'|)=\langle aa'\|bb'\rangle$, extended linearly, with $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$ and $\langle pq|rs\rangle=(pr|qs)$, where $p,r$ belong to electron 1. For $m=0$,

$$\frac{\langle A|\hat H|B\rangle}{\langle A|B\rangle}=E_{\rm nuc}+\operatorname{tr}hW+\tfrac12G(W,W)\tag{13}$$

Lemma 4: with $\operatorname{cof}_{ij}$ the cofactors of $S$, $(\operatorname{adj}S)_{ji}=\operatorname{cof}_{ij}$ and $h_{ij}=\langle a_i|h|b_j\rangle$, one has $\langle A|\hat h|B\rangle=\sum_{ij}h_{ij}\operatorname{cof}_{ij}$ and

$$\operatorname{adj}S=\eta\,V\operatorname{diag}\Big(\prod_{k\ne i}s_k\Big)U^\dagger.\tag{12}$$

With $\alpha$ orbitals placed before $\beta$, $S=S^\alpha\oplus S^\beta$, $\eta=\eta_\alpha\eta_\beta$ and $m=m_\alpha+m_\beta$. The $M$ basis functions have overlap matrix $\Omega$.

The Slater–Condon example is $A=|0\,1\,2\,3|$, $B=|1\,0\,4\,5|$, with $\langle A|\hat g|B\rangle=-\langle23\|45\rangle$. The small-value test has singular values $0.9$, $0.7$, $0.5$ and $\varepsilon$: "master" is (6), "as zero" neglects $\varepsilon$ (error linear in $\varepsilon$), and "dividing" uses $\tfrac12\tilde SG(W,W)$.

## Nonorthogonal configuration interaction

For $|\Psi\rangle=\sum_Ic_I|D_I\rangle$ let $\mathsf H_{IJ}=\langle D_I|\hat H|D_J\rangle$ and $\mathsf S_{IJ}=\langle D_I|D_J\rangle$. The energy is $E=c^\dagger\mathsf Hc/c^\dagger\mathsf Sc$. Differentiating $E\,c^\dagger\mathsf Sc=c^\dagger\mathsf Hc$ with respect to $c_I^*$ and setting $\partial E/\partial c_I^*=0$ gives

$$\mathsf Hc=E\,\mathsf Sc.\tag{16}$$

If the determinants are linearly independent, $\mathsf S$ is positive definite and the lowest root is the minimum of $E$ over their span. It lies at or below every diagonal energy $\mathsf H_{II}/\mathsf S_{II}$, since a single determinant is in the span, and at or above the full-CI energy in the same basis, since the span is part of the full-CI space. If $\mathsf S$ is singular or nearly so, its null directions must be removed first. Subtracting $E_0\mathsf Sc$ from both sides shows that $\mathsf H'=\mathsf H-E_0\mathsf S$ has the same eigenvectors and roots $E-E_0$. With $c^\dagger\mathsf Sc=1$ and real quantities, the Chirgwin–Coulson weights $w_I=c_I(\mathsf Sc)_I$ add to one. They are a convention for sharing out the overlap terms and can be negative.

## Worked example: LiF in a minimal basis

The inputs are chosen: Li at the origin, F on the positive $z$ axis at $R=1.56$ Å $=2.947973$ bohr (1 bohr $=0.529177$ Å to six figures), near the measured equilibrium distance of about 1.6 Å (the minimal-basis model has its own minimum at a shorter distance), and the STO-3G basis, with $M=10$ and $N=12$, six electrons of each spin. The basis is a model and the energies are not predictions for the molecule. The couplings below are far from converged in the basis: with cc-pVDZ, and with $D_1$, $D_2$ built from minimal atomic orbitals projected on that basis, $|\langle D_0|D_1\rangle|$ falls from 0.195 to about 0.11, the coupling $|\mathsf H'_{01}|$ from 0.73 to about 0.22 eV, and the three-determinant energy lowering from 0.26 to about 0.02 eV. The nuclear repulsion is $E_{\rm nuc}=3\cdot9/2.947973=9.158836$ hartree, and 1 hartree $=27.211386$ eV.

The bra is the restricted Hartree–Fock determinant $D_0$, with $E_{\rm RHF}=-105.362921$ hartree $=-2867.071$ eV. For each spin it occupies four $\sigma$, one $\pi_x$ and one $\pi_y$ orbital. Its overall sign is unambiguous for real orbitals, because a sign change of a spatial orbital acts once in each spin. The kets are built from basis functions, in the order listed, where "core" stands for Li1s F1s F2s:

- $D_1$: $\alpha$ core F2p$_x$ F2p$_y$ Li2s; $\beta$ core F2p$_x$ F2p$_y$ F2p$_z$. $D_2$ has the two sets interchanged. Both are covalent structures.
- $D_3$: $D_1$ with Li2s replaced by the projection of Li2p$_z$ on the virtual space of $D_0$.
- $D_4$: $\alpha$ core F2p$_x$ F2p$_y$ Li2p$_x$; $\beta$ core F2p$_y$ F2p$_z$ Li2s.
- $D_5$: $\alpha$ Li1s F1s F2p$_x$ Li2p$_x$ F2p$_y$ Li2p$_y$; $\beta$ core F2p$_z$ F2p$_x$ Li2p$_x$.

Each spin set $Y$ is replaced by $Y(Y^T\Omega Y)^{-1/2}$. The matrix $(Y^T\Omega Y)^{-1/2}$ has a positive determinant, so by Lemma 2 this normalizes the determinant and leaves its sign alone. Singular values below $10^{-8}$ are counted as zero.

Functions of $\sigma$, $\pi_x$ and $\pi_y$ type are mutually orthogonal, so each $S^\tau$ splits further by symmetry. The basis has six $\sigma$ functions and two of each $\pi$ type. Two subspaces of dimensions $p$ and $q$ in a space of dimension $d$ share at least $p+q-d$ dimensions, and each shared dimension gives $s=1$ exactly. A mismatch between bra and ket in the number of orbitals of one symmetry gives a rectangular block and hence a zero.

**No zero: $\langle D_0|\cdot|D_1\rangle$.** The singular values are

$\alpha$: 1, 1, 0.99890, 0.95190, 0.95190, 0.24411; $\beta$: 1, 1, 0.99964, 0.97399, 0.95190, 0.95190.

The two unit values in each spin are the $4+4-6=2$ shared $\sigma$ directions. The value 0.95190, which occurs twice per spin, is the overlap of the Hartree–Fock $\pi$ orbital with the bare F2p function; it differs from one because the $\pi$ orbital contains some Li2p. The small value 0.24411 belongs to the $\alpha$ electron that $D_1$ places on lithium. The product is

$$(0.99890\times0.95190^2\times0.24411)(0.99964\times0.97399\times0.95190^2)=0.22095\times0.88223=0.19493,$$

in agreement with $|\tilde S|=0.194929$. The overlap is $-0.194929$, so $\eta=-1$. The printed ratios to $|\tilde S|$ are $167.340093$ and $-52.680682$ hartree, and dividing by $\eta$ gives $\operatorname{tr}hW=-167.340093$ and $\tfrac12G(W,W)=+52.680682$ hartree. Multiplied by $\tilde S$ they give $\langle\hat h\rangle=32.619432$ and $\langle\hat g\rangle=-10.268991$ hartree. Then

$$\mathsf H_{01}=32.619432-10.268991+9.158836\times(-0.194929)=22.350441-1.785323=20.565118\ \text{hartree},$$

or 559.6054 eV. The size and the positive sign of this number say nothing about the strength of the coupling; almost all of it is the total energy times the negative overlap. The ratio (13) is $9.158836-167.340093+52.680682=-105.500575$ hartree. It lies below the full-CI energy $-105.434958$ hartree, which is allowed because (13) is not an expectation value. The coupling measured from $E_{\rm RHF}$ is

$$\mathsf H'_{01}=-0.194929\times(-105.500575+105.362921)=0.026833\ \text{hartree}=0.7302\ \text{eV}.$$

**One zero: $\langle D_0|\cdot|D_3\rangle$.** The projected orbital is orthogonal to the whole occupied space of $D_0$, so the span of the $\alpha$ set contains a direction with zero overlap. The $\alpha$ values are 1, 1, 0.99866, 0.95190, 0.95190, 0, and the $\beta$ values are those of $D_1$. The reduced overlap is $|\tilde S|=0.99866\times0.95190^2\times0.88223=0.7983$, printed as $0.798322$. With the sign of $\tilde S$ moved into the integrals, since only the sign of the product is defined,

$$\langle\hat h\rangle=0.798322\times(-0.771962)=-0.61627,\qquad\langle\hat g\rangle=0.798322\times0.818243=0.65322\ \text{hartree}.$$

The overlap vanishes, $E_{\rm nuc}$ drops out, and $\mathsf H_{03}=-0.616275+0.653222=0.036947$ hartree $=1.0054$ eV. The near cancellation is a remnant of Brillouin's theorem. If all other singular values were one, $D_3$ would be a single excitation of $D_0$ and the bracket $-0.771962+0.818243$ would vanish. Here $W$ differs from the Hartree–Fock density, and $0.046281$ hartree remains. The same formula with $h\to z$ gives $\langle D_0|\sum_kz_k|D_3\rangle=0.184755$ bohr $=0.184755\times0.529177=0.097768$ Å, independent of the origin.

**Two zeros: $\langle D_0|\cdot|D_4\rangle$.** In the $\alpha$ set, $D_0$ has $(\sigma,\pi_x,\pi_y)$ counts $(4,1,1)$ and $D_4$ has $(3,2,1)$, so the rank is $3+1+1=5$. In the $\beta$ set $D_4$ has $(5,0,1)$ and the rank is $4+0+1=5$. The values are $\alpha$: 1, 1, 0.99964, 0.99824, 0.95190, 0 and $\beta$: 1, 1, 1, 0.98680, 0.95190, 0. The $\alpha$ unit values are one shared $\sigma$ direction ($4+3-6$) and one $\pi_x$ direction ($1+2-2$); the three $\beta$ unit values are $4+5-6$. The reduced overlap is $0.99964\times0.99824\times0.95190\times0.98680\times0.95190=0.8923$, printed as $0.892252$. The zeros have opposite spins, so one integral $(\tilde a_\alpha\tilde b_\alpha|\tilde a_\beta\tilde b_\beta)$ remains. The first product is $\sigma\pi_x$ and the second $\pi_x\sigma$. Each is odd under $x\to-x$, so the integrand is even when both electrons are reflected and the integral is allowed. The element is $\mathsf H_{04}=0.892252\times(-0.006617)=-0.005904$ hartree $=-0.1607$ eV.

**Three zeros: $\langle D_0|\cdot|D_5\rangle$.** The $\alpha$ counts $(2,2,2)$ give rank $2+1+1=4$ and the $\beta$ counts $(4,2,0)$ give rank $4+1+0=5$, so $m=2+1=3$. The nonzero values other than one are 0.99998 and 0.99957 for $\alpha$, 0.99964 and 0.97399 for $\beta$, with product $|\tilde S|=0.973198$. The determinant $D_5$ holds four $\pi_x$ and two $\pi_y$ electrons and is even under both reflections, like $D_0$, so neither reflection forbids the coupling. All elements vanish nevertheless, because three electrons would have to be moved by a two-electron operator. A reduced overlap close to one does not help.

**Three-determinant NOCI.** Over $D_0,D_1,D_2$, with $\mathsf H'=\mathsf H-E_{\rm RHF}\mathsf S$ in eV,

$$\mathsf S=\begin{pmatrix}1&-0.194929&-0.194929\\-0.194929&1&0.008652\\-0.194929&0.008652&1\end{pmatrix},\qquad\mathsf H'=\begin{pmatrix}0&0.7302&0.7302\\0.7302&3.4725&-0.1413\\0.7302&-0.1413&3.4725\end{pmatrix}.$$

The diagonal entry follows from $E(D_1)=E(D_2)=-105.235310$ hartree: $(105.362921-105.235310)\times27.211386=3.4725$ eV. The entry $\mathsf S_{12}$ is positive because its $\alpha$ and $\beta$ factors are the determinants of a real matrix and of its transpose, so that it is a square.

The combinations $D_1\pm D_2$ separate the spin states. Let $a$ and $b$ be Li2s and F2p$_z$ after orthogonalization to the five common orbitals and normalization; subtracting occupied orbitals is a transformation of unit determinant in Lemma 2. The five common orbitals are doubly occupied in both determinants and stand in the same positions, so the same reordering sign brings both to the form of a closed shell followed by two open-shell orbitals. For those two,

$$|a\alpha\;b\beta|+|b\alpha\;a\beta|=\tfrac1{\sqrt2}\big[a\alpha\,b\beta-b\beta\,a\alpha+b\alpha\,a\beta-a\beta\,b\alpha\big]=\tfrac1{\sqrt2}(ab+ba)(\alpha\beta-\beta\alpha),$$

where the first factor in each product belongs to electron 1. The sum is a singlet. With the opposite sign the same expansion gives $(ab-ba)(\alpha\beta+\beta\alpha)/\sqrt2$, the $M_S=0$ triplet.

The triplet $D_1-D_2$ has zero overlap and zero coupling with $D_0$, since the entries 01 and 02 are equal, and with $D_1+D_2$, since the entries 11 and 22 are equal. Its root is

$$\epsilon_T=\frac{3.4725+0.1413}{1-0.008652}=\frac{3.6138}{0.991348}=3.6453\ \text{eV}.$$

In the singlet basis $D_0$, $D_+=D_1+D_2$, the elements are $\mathsf S_{0+}=-0.389858$, $\mathsf S_{++}=2(1+0.008652)=2.017304$, $\mathsf H'_{0+}=1.4604$ and $\mathsf H'_{++}=2(3.4725-0.1413)=6.6624$ eV. The condition $\det(\mathsf H'-\epsilon\mathsf S)=0$ reads

$$-\epsilon\,(6.6624-2.017304\,\epsilon)-(1.4604+0.389858\,\epsilon)^2=0.$$

The square is $2.13277+1.13870\,\epsilon+0.15199\,\epsilon^2$. Collecting powers gives $1.86531\,\epsilon^2-7.80110\,\epsilon-2.13277=0$. The discriminant is $60.8571+15.9131=76.7702$, with root $8.76186$, so

$$\epsilon=\frac{7.80110\mp8.76186}{3.73063}=-0.2575\ \text{eV},\quad4.440\ \text{eV}.$$

The printed roots are $-0.2575$, $3.6453$ and $4.4396$ eV, that is $-105.372384$, $-105.228960$ and $-105.199767$ hartree. The first row of the singlet problem, $-\epsilon c_0+(1.4604+0.389858\,\epsilon)c_+=0$, gives $c_+/c_0=-0.2575/1.3600=-0.1893$, and the normalized vector is $c=(0.905368,-0.171435,-0.171435)$, whose ratio is $-0.1894$. The negative coefficients accompany negative overlaps, so the covalent structures add in phase to $D_0$. The weights are

$$w_0=0.905368\,(0.905368+2\times0.194929\times0.171435)=0.905368\times0.972203=0.88020,$$

$$w_1=w_2=0.171435\,(0.194929\times0.905368+1.008652\times0.171435)=0.171435\times0.349400=0.059899,$$

and $0.880201+2\times0.059899=1.0000$. The computed $\langle\hat S^2\rangle$ is $4.8\times10^{-27}$, zero to rounding. The bounds hold, $-105.434958<-105.372384<-105.362921$ hartree. Full CI lies $1.9602$ eV below Hartree–Fock, and the three determinants recover $0.2575/1.9602=0.1314$ of that. The fraction belongs to this particular choice of the two determinants added to $D_0$, which use unrelaxed basis functions, uncouple one $\sigma$ electron pair, and keep both $\pi$ pairs doubly occupied in bare F2p functions; the example does not test which of these features limits it.

## What the numerical check tests

The numerical check evaluates every element in two independent ways. In the first part, $N=4$ complex nonorthogonal orbitals in an eight-dimensional space, with random $h$ and $g$, are assembled into the full antisymmetric tensor by the explicit sum (1), and the operators are applied electron by electron. Both the division-free formulas and the case formulas match for $m=0$ to $4$, with the largest error $9\times10^{-16}$ relative to the product of the norms of $|A\rangle$ and $\hat O|B\rangle$. On that scale the brute-force magnitudes of overlap, one-electron and two-electron elements are $1.4\times10^{-1}$, $4.6\times10^{-2}$, $9.5\times10^{-2}$ for $m=0$; $5.1\times10^{-17}$, $8.8\times10^{-3}$, $1.2\times10^{-1}$ for $m=1$; $3.9\times10^{-17}$, $6.5\times10^{-17}$, $4.7\times10^{-2}$ for $m=2$; and below $10^{-16}$ throughout for $m=3$ and $4$, which is the pattern of zeros in the table. The same part tests Lemma 2, Lemma 4 against explicit minors, the Slater–Condon example with its sign, and the linear error law for a neglected $\varepsilon$. In the second part each LiF determinant is expanded in the orthonormal Hartree–Fock orbitals. The expansion is the argument of Lemma 2 with a rectangular $X$: the index strings without repetition are grouped by the set $I$ of orbitals they contain, and the coefficient of the orthogonal determinant $I$ is the minor of $X$ on the rows $I$, taken once for each spin. This gives a vector of dimension $44\,100$, on which standard full-CI routines apply $\hat h$, $\hat g$ and $\sum_kz_k$. Over all 36 ordered pairs of the six determinants the largest deviation from the paired formulas is $1\times10^{-12}$ hartree. The program also confirms the Hartree–Fock diagonal element, the invariance of the $m=1$ dipole under a shift of origin, the lowest NOCI root against the expectation value of the full-CI vector, its spin, and the two variational bounds.

## Computed results

```
A. random model N=4, M=8: |element|/scale (S,h,g), max rel. error
 m=0: 1.4e-01 4.6e-02 9.5e-02  err 9e-16
 m=1: 5.1e-17 8.8e-03 1.2e-01  err 7e-16
 m=2: 3.9e-17 6.5e-17 4.7e-02  err 1e-16
 m=3: 1.7e-17 2.3e-17 5.6e-17  err 8e-17
 m=4: 9.7e-18 6.1e-18 2.7e-17  err 3e-17
 eps=1e-04: g error master 3e-14, as zero 4.94e-04, dividing 8e-12
 eps=1e-06: g error master 4e-15, as zero 4.94e-06, dividing 3e-09
 eps=1e-12: g error master 5e-15, as zero 4.95e-12, dividing 3e-03
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom
B. LiF STO-3G: R = 1.56 angstrom = 2.947973 bohr, N = 12, M = 10
 E_nuc = 9.158836 hartree; E_RHF = -105.362921 hartree = -2867.071 eV
 full-CI dimension 44100; max deviation of 36 pairs 1e-12 hartree
<D0|.|D1>: m = 0, |reduced overlap| = 0.194929
  s alpha: 1.00000 1.00000 0.99890 0.95190 0.95190 0.24411
  s beta : 1.00000 1.00000 0.99964 0.97399 0.95190 0.95190
  S = -0.194929, h = 32.619432, g = -10.268991 hartree
  h/|Sred| = 167.340093, g/|Sred| = -52.680682 hartree
  H = 20.565118 hartree = 559.6054 eV
<D0|.|D3>: m = 1, |reduced overlap| = 0.798322
  s alpha: 1.00000 1.00000 0.99866 0.95190 0.95190 0.00000
  s beta : 1.00000 1.00000 0.99964 0.97399 0.95190 0.95190
  S = 0.000000, h = -0.616275, g = 0.653222 hartree
  h/|Sred| = -0.771962, g/|Sred| = 0.818243 hartree
  H = 0.036947 hartree = 1.0054 eV
<D0|.|D4>: m = 2, |reduced overlap| = 0.892252
  s alpha: 1.00000 1.00000 0.99964 0.99824 0.95190 0.00000
  s beta : 1.00000 1.00000 1.00000 0.98680 0.95190 0.00000
  S = 0.000000, h = 0.000000, g = -0.005904 hartree
  h/|Sred| = 0.000000, g/|Sred| = -0.006617 hartree
  H = -0.005904 hartree = -0.1607 eV
<D0|.|D5>: m = 3, |reduced overlap| = 0.973198
  s alpha: 1.00000 1.00000 0.99998 0.99957 0.00000 0.00000
  s beta : 1.00000 1.00000 1.00000 0.99964 0.97399 0.00000
  S = 0.000000, h = 0.000000, g = 0.000000 hartree
  h/|Sred| = 0.000000, g/|Sred| = 0.000000 hartree
  H = 0.000000 hartree = 0.0000 eV
<D0|sum z|D3> = 0.184755 bohr = 0.097768 angstrom
NOCI over D0,D1,D2: rows of S | rows of H - E_RHF*S in eV
   1.000000 -0.194929 -0.194929 |   0.0000   0.7302   0.7302
  -0.194929  1.000000  0.008652 |   0.7302   3.4725  -0.1413
  -0.194929  0.008652  1.000000 |   0.7302  -0.1413   3.4725
 E(D1) = E(D2) = -105.235310 hartree
 roots (hartree): -105.372384 -105.228960 -105.199767
 roots - E_RHF (eV): -0.2575 3.6453 4.4396
 ground coefficients: 0.905368 -0.171435 -0.171435
 Chirgwin-Coulson weights: 0.880201 0.059899 0.059899
 <S^2> = 4.8e-27
 E_FCI = -105.434958 hartree; E_FCI - E_RHF = -1.9602 eV
 fraction of correlation energy in NOCI = 0.1314
counts: 12! = 479001600, (12!)^2 = 2.294e+17
 (6!)^2 = 518400, N^3 = 1728, N*M^2 = 1200, M^4 = 10000
 log10(100!) = 157.97; 100^3 = 1000000
 determinants for 4 and 20 singlet pairs: 16, 1048576
```
